# Oxide-to-silicon selectivity from carbon balances of a fluorocarbon film: a program that tests the result

```python
"""
Oxide-to-silicon selectivity from carbon balances of a fluorocarbon film.

Result under test, for initially bare surfaces and 0 < d < 1:
    S = S0 / (1 - min(a, d))
d  = carbon deposition flux D / film removal capacity L
a  = carbon removal capacity C of oxygen from fully activated oxide / L
S0 = bare oxide etch speed / bare silicon etch speed
For 1 < d < a silicon stops while initially clean oxide keeps etching.

The reference side integrates film growth in time, with activation absorbed
locally in depth and a small oxygen capture length. It does not impose the
bare-oxide state or use the steady-state formulas.
Units inside the program: nm, s, atoms per nm^2 per s.
"""
import numpy as np
from scipy.constants import minute
from scipy.integrate import solve_ivp

# Round model parameters
attenuation = 1.5             # nm
carbon_density = 40.0         # carbon atoms per nm^3 of film
oxide_density = 22.0          # SiO2 formula units per nm^3
oxide_speed = 300.0 / minute  # nm/s, bare surface
silicon_speed = 400.0 / minute
carbon_per_oxygen = 0.8
capture_length = 0.002        # nm, used only in the simulation
run_time = 60.0               # s

bare_ratio = oxide_speed / silicon_speed
oxygen_capacity = 2 * carbon_per_oxygen * oxide_density * oxide_speed
nodes, weights = np.polynomial.legendre.leggauss(40)


def transmitted_fraction(thickness):
    """One minus the activation absorbed locally throughout the film."""
    depth = 0.5 * thickness * (nodes + 1)
    local_absorption = np.exp(-depth / attenuation) / attenuation
    return 1 - 0.5 * thickness * np.dot(weights, local_absorption)


def simulate(deposition, removal, capacity, start=0.0, duration=run_time,
             capture=capture_length, stop_at=None):
    """Return final thickness, integral of transmission, and final time."""
    def rates(time, state):
        u = transmitted_fraction(state[0])
        captured = 1 - np.exp(-state[0] / capture)
        growth = deposition - removal * (1 - u) - capacity * u * captured
        return [growth / carbon_density, u]

    event = None
    if stop_at is not None:
        def event(time, state):
            return state[0] - stop_at
        event.terminal = True
        event.direction = -1
    result = solve_ivp(rates, (0, duration), [start, 0.0], method="LSODA",
                       rtol=1e-9, atol=1e-11, events=event)
    assert result.success
    if stop_at is not None:
        assert result.status == 1
    return result.y[0, -1], result.y[1, -1], result.t[-1]


def selectivity_formula(d, a):
    return bare_ratio / (1 - min(a, d))


def steady_transmissions(d, a):
    oxide = 1.0 if d <= a else (1 - d) / (1 - a)
    return oxide, 1 - d


def film_factor(time, start_factor, d, a, tau):
    """exp(thickness/attenuation) while a film is present."""
    fixed = (a - 1) / (d - 1)
    return fixed + (start_factor - fixed) * np.exp((d - 1) * time / tau)


def silicon_exposure(time, d, tau):
    """Time integral of silicon transmission from a bare start."""
    return tau * np.log((d - np.exp(-(d - 1) * time / tau)) / (d - 1))


# Steady selectivity over both oxide regimes and different oxygen yields.
# The 0.5 percent tolerance covers the finite oxygen capture length.
largest_error = 0.0
for removal, d, yield_scale in [
        (220, 0.3, 1.0), (220, 0.6, 1.0), (220, 0.85, 1.0),
        (220, 0.9, 1.0), (220, 0.6, 0.5), (110, 0.6, 1.0),
        (110, 0.9, 1.0)]:
    capacity = yield_scale * oxygen_capacity
    a = capacity / removal
    h_oxide = simulate(d * removal, removal, capacity, duration=150)[0]
    h_silicon = simulate(d * removal, removal, 0.0, duration=150)[0]
    u_oxide = transmitted_fraction(h_oxide)
    u_silicon = transmitted_fraction(h_silicon)
    expected_oxide, expected_silicon = steady_transmissions(d, a)
    assert abs(u_oxide / expected_oxide - 1) < 0.005
    assert abs(u_silicon / expected_silicon - 1) < 1e-4
    simulated = bare_ratio * u_oxide / u_silicon
    error = abs(simulated / selectivity_formula(d, a) - 1)
    largest_error = max(largest_error, error)
    assert error < 0.005

# The departure from perfectly bare oxide must vanish with capture length.
departures = []
for length in (0.004, 0.002):
    h = simulate(132, 220, oxygen_capacity, capture=length)[0]
    departures.append(1 - transmitted_fraction(h))
capture_ratio = departures[0] / departures[1]
assert abs(capture_ratio - 2) < 0.05

# Transient thickness on silicon and on filmed oxide.
tau_high = attenuation * carbon_density / 220
h = simulate(198, 220, 0.0, duration=1.0)[0]
assert abs(np.exp(h / attenuation)
           / film_factor(1.0, 1.0, 0.9, 0.0, tau_high) - 1) < 1e-5
h = simulate(198, 220, oxygen_capacity, start=3.0, duration=1.0)[0]
assert abs(np.exp(h / attenuation) / film_factor(
    1.0, np.exp(3.0 / attenuation), 0.9, oxygen_capacity / 220,
    tau_high) - 1) < 1e-5

# Window in which silicon stops and clean oxide etches.
removal_low, deposition_low = 110.0, 132.0
d_low = deposition_low / removal_low
a_low = oxygen_capacity / removal_low
tau_low = attenuation * carbon_density / removal_low
fixed_factor = (a_low - 1) / (d_low - 1)
critical_film = attenuation * np.log(fixed_factor)
h_thin = simulate(deposition_low, removal_low, oxygen_capacity,
                  start=0.98 * critical_film)[0]
h_thick = simulate(deposition_low, removal_low, oxygen_capacity,
                   start=1.02 * critical_film)[0]
assert transmitted_fraction(h_thin) > 0.99
assert transmitted_fraction(h_thick) < 1e-3

# Clearing time, compared at a small thickness well above capture length.
initial_film, small_film = 1.2, 0.03
initial_factor = np.exp(initial_film / attenuation)


def time_to_factor(final_factor):
    return tau_low / (d_low - 1) * np.log(
        (fixed_factor - final_factor) / (fixed_factor - initial_factor))


simulated_time = simulate(deposition_low, removal_low, oxygen_capacity,
                          start=initial_film, stop_at=small_film)[2]
assert abs(simulated_time / time_to_factor(
    np.exp(small_film / attenuation)) - 1) < 1e-3
clearing_time = time_to_factor(1.0)

# Silicon loss on both sides of the stopping threshold.
for removal, deposition in [(220.0, 198.0), (110.0, 132.0)]:
    tau = attenuation * carbon_density / removal
    exposure = simulate(deposition, removal, 0.0)[1]
    assert abs(exposure / silicon_exposure(
        run_time, deposition / removal, tau) - 1) < 1e-5
exposure_limit = tau_low * np.log(d_low / (d_low - 1))
stopped_exposure = simulate(deposition_low, removal_low, 0.0)[1]
assert abs(stopped_exposure / exposure_limit - 1) < 1e-5
oxide_exposure = simulate(deposition_low, removal_low, oxygen_capacity)[1]
assert abs(oxide_exposure / run_time - 1) < 0.005

# Excess deposition stops oxide too, for either size of oxygen capacity.
for removal, d in [(220, 1.1), (110, 1.8)]:
    h = simulate(d * removal, removal, oxygen_capacity)[0]
    assert transmitted_fraction(h) < 1e-3

print("INPUTS")
print(f"attenuation length: {attenuation:.1f} nm")
print(f"film carbon density: {carbon_density:.0f} nm^-3")
print(f"SiO2 formula-unit density: {oxide_density:.0f} nm^-3")
print(f"bare oxide etch rate: {oxide_speed * minute:.0f} nm/min")
print(f"bare silicon etch rate: {silicon_speed * minute:.0f} nm/min")
print(f"carbon removed per oxygen: {carbon_per_oxygen:.1f}")
print(f"oxygen carbon-removal capacity C: {oxygen_capacity:.1f} nm^-2 s^-1")
print(f"bare selectivity S0: {bare_ratio:.3f}")
for name, removal, deposition in [("POINT 1", 220.0, 132.0),
                                  ("POINT 2", 220.0, 198.0)]:
    d, a = deposition / removal, oxygen_capacity / removal
    u_ox, u_si = steady_transmissions(d, a)
    film_loss = removal * (1 - u_ox)
    oxygen_loss = deposition - film_loss
    print(name)
    print(f"L, D: {removal:.0f}, {deposition:.0f} nm^-2 s^-1")
    print(f"d, a: {d:.3f}, {a:.3f}")
    print(f"transmission oxide, silicon: {u_ox:.3f}, {u_si:.3f}")
    print(f"film on oxide: {abs(attenuation * np.log(u_ox)):.3f} nm")
    print(f"film on silicon: {-attenuation * np.log(u_si):.3f} nm")
    print(f"oxide etch rate: {oxide_speed * u_ox * minute:.1f} nm/min")
    print(f"silicon etch rate: {silicon_speed * u_si * minute:.1f} nm/min")
    print(f"oxide carbon loss by film removal: {film_loss:.1f} nm^-2 s^-1")
    print(f"oxide carbon loss by oxygen: {oxygen_loss:.1f} nm^-2 s^-1")
    print(f"oxygen capacity used: "
          f"{100 * oxygen_loss / (oxygen_capacity * u_ox):.1f} %")
    print(f"selectivity: {selectivity_formula(d, a):.3f}")
silicon_loss = silicon_speed * silicon_exposure(run_time, d_low, tau_low)
oxide_loss = oxide_speed * run_time
print("POINT 3")
print(f"L, D: {removal_low:.0f}, {deposition_low:.0f} nm^-2 s^-1")
print(f"d, a: {d_low:.3f}, {a_low:.3f}")
print(f"time constant tau: {tau_low:.4f} s")
print(f"unstable film factor w*: {fixed_factor:.3f}")
print(f"critical oxide film: {critical_film:.3f} nm")
print(f"clearing time of {initial_film:.1f} nm film: {clearing_time:.3f} s")
print(f"run time: {run_time:.0f} s")
print(f"oxide removed, clean start: {oxide_loss:.1f} nm")
print(f"silicon removed, bare start: {silicon_loss:.3f} nm")
print(f"limiting silicon loss: {silicon_speed * exposure_limit:.3f} nm")
print(f"finite-time selectivity: {oxide_loss / silicon_loss:.2f}")
print("CHECKS")
print(f"largest steady selectivity error: {100 * largest_error:.3f} %")
print(f"simulation capture length: {capture_length:.3f} nm")
print(f"error ratio on halving capture length: {capture_ratio:.3f}")
print("tests ok")
```

Running it gives:

```
INPUTS
attenuation length: 1.5 nm
film carbon density: 40 nm^-3
SiO2 formula-unit density: 22 nm^-3
bare oxide etch rate: 300 nm/min
bare silicon etch rate: 400 nm/min
carbon removed per oxygen: 0.8
oxygen carbon-removal capacity C: 176.0 nm^-2 s^-1
bare selectivity S0: 0.750
POINT 1
L, D: 220, 132 nm^-2 s^-1
d, a: 0.600, 0.800
transmission oxide, silicon: 1.000, 0.400
film on oxide: 0.000 nm
film on silicon: 1.374 nm
oxide etch rate: 300.0 nm/min
silicon etch rate: 160.0 nm/min
oxide carbon loss by film removal: 0.0 nm^-2 s^-1
oxide carbon loss by oxygen: 132.0 nm^-2 s^-1
oxygen capacity used: 75.0 %
selectivity: 1.875
POINT 2
L, D: 220, 198 nm^-2 s^-1
d, a: 0.900, 0.800
transmission oxide, silicon: 0.500, 0.100
film on oxide: 1.040 nm
film on silicon: 3.454 nm
oxide etch rate: 150.0 nm/min
silicon etch rate: 40.0 nm/min
oxide carbon loss by film removal: 110.0 nm^-2 s^-1
oxide carbon loss by oxygen: 88.0 nm^-2 s^-1
oxygen capacity used: 100.0 %
selectivity: 3.750
POINT 3
L, D: 110, 132 nm^-2 s^-1
d, a: 1.200, 1.600
time constant tau: 0.5455 s
unstable film factor w*: 3.000
critical oxide film: 1.648 nm
clearing time of 1.2 nm film: 2.587 s
run time: 60 s
oxide removed, clean start: 300.0 nm
silicon removed, bare start: 6.515 nm
limiting silicon loss: 6.515 nm
finite-time selectivity: 46.04
CHECKS
largest steady selectivity error: 0.184 %
simulation capture length: 0.002 nm
error ratio on halving capture length: 1.993
tests ok
```
